# Recursive Green's Functions and Sancho-Rubio Decimation: Derivation and Cost

The retarded Green's function of a device between two leads is the inverse of a matrix. If the device has $N$ slices of $M$ orbitals, direct inversion costs about $(NM)^3$ multiplications, so a device ten times longer costs a thousand times more. The leads are worse, since they are infinite. A lead cut off after a few layers has discrete levels instead of a continuum, and its cut end reflects electrons back into the device. Pushing the cut far enough away, one layer at a time, can take millions of layers. Both difficulties are removed by eliminating blocks in a suitable order.

## The block tridiagonal problem

We treat non-interacting or mean-field electrons, with Hamiltonian $H$ and overlap matrix $S$. Hartree atomic units are used. The slices are chosen thick enough that each couples to its two neighbours and to no others. With $z=E+i\eta$, $\eta>0$, the Green's function obeys $(zS-H)G=1$. Write $D_i$ for the diagonal blocks of $zS-H$ and

$$U_i=H_{i,i+1}-zS_{i,i+1},\qquad L_i=H_{i+1,i}-zS_{i+1,i}, \tag{1}$$

so that the off-diagonal blocks of $zS-H$ are $-U_i$ and $-L_i$.

One elimination is used throughout. Divide the space into two parts and take the column of $G$ whose source lies in the first. Its components $X$ and $Y$ obey $PX-QY=1$ and $-RX+WY=0$. The second equation gives $Y$, and the first then gives $X$:

$$Y=W^{-1}RX,\qquad X=(P-QW^{-1}R)^{-1}. \tag{2}$$

Let $W$ be the right lead. Slice $N$ touches only the lead's first layer, so only the surface block $g_R$ of $W^{-1}$ enters. The left lead is treated alike, and the leads survive as self-energies of the end slices:

$$\Sigma_R=U_N\,g_R\,L_N,\qquad \Sigma_L=L_0\,g_L\,U_0. \tag{3}$$

From here on $D_1$ includes $-\Sigma_L$, $D_N$ includes $-\Sigma_R$, and $A$ denotes the resulting finite matrix, with $G=A^{-1}$.

## The two sweeps

Let $A^{(i)}$ be the part of $A$ on slices $1$ to $i$, and $g_i$ the last diagonal block of its inverse. Apply (2) with slice $i$ as the first part and $W=A^{(i-1)}$. Slice $i$ touches only slice $i-1$, so

$$g_1=D_1^{-1},\qquad g_i=(D_i-L_{i-1}g_{i-1}U_{i-1})^{-1}. \tag{4}$$

At $i=N$ nothing is missing, and $G_{NN}=g_N$. Let $P_i$ be the block of $(A^{(i)})^{-1}$ linking slice $1$ to slice $i$. The first relation in (2), read at slice $1$, gives

$$P_1=g_1,\qquad P_i=P_{i-1}U_{i-1}g_i,\qquad G_{1N}=P_N. \tag{5}$$

The other $g_i$ lack everything to their right. To restore it, take column $i$ of $AG=1$ on rows $1$ to $i$. The block $A^{(i)}$ acts on the unknowns there, and the one term from outside is $-U_iG_{i+1,i}$ in row $i$. Multiplication by $(A^{(i)})^{-1}$ gives $G_{ii}=g_i+g_iU_iG_{i+1,i}$. Next take row $i+1$ of $GA=1$ on columns $1$ to $i$. The right side vanishes there, and the same reasoning gives $G_{i+1,i}=G_{i+1,i+1}L_ig_i$. Hence

$$G_{ii}=g_i+g_iU_iG_{i+1,i+1}L_ig_i, \tag{6}$$

which runs from $i=N-1$ down to $1$. The second term collects the paths that cross from slice $i$ to slice $i+1$ at least once. Between the first crossing and the last return they may run through the whole device, slices $1$ to $i$ included, since $G_{i+1,i+1}$ is a block of the full $G$.

The inverses must exist. If $A^{(i)}\psi=0$, the imaginary part of $\psi^\dagger A^{(i)}\psi$ vanishes. With the same $\eta>0$ in device and leads this is impossible. Continue $\psi$ into the leads by the first relation in (2), giving $\Psi$. Then $(zS-H)\Psi$ vanishes on the lead rows, so $\psi^\dagger A^{(i)}\psi=\Psi^\dagger(zS-H)\Psi$, whose imaginary part is $\eta\,\Psi^\dagger S\Psi>0$. With $\eta=0$ in the device, the contact still contributes $\tfrac12\psi_1^\dagger\Gamma_L\psi_1$, where $\Gamma=i(\Sigma-\Sigma^\dagger)$. If $\Gamma_L$ is positive definite, $\psi_1=0$. Row 1 then gives $U_1\psi_2=0$, and so on along the chain, so invertible $U_i$ suffice. The matrix inverted in (4) is then regular too, since its determinant is $\det A^{(i)}/\det A^{(i-1)}$. The danger is a state of slices $1$ to $i$ at the energy $E$ with $\Gamma_L\psi_1=0$. It need not be cut off from the lead. A closed mode of the lead gives a real self-energy and contributes to $\Gamma_L$ only at order $\eta$, so $\Gamma_L$ loses rank as $\eta\to0$, and a state that enters the left lead only through closed modes makes $g_i$ grow as $1/\eta$. For $i<N$ a coupling to the right contact does not help, because the sweep has not yet reached it: $g_i$ can then diverge although the full $G$ is finite.

## Counting the operations

We count multiplications and divisions of complex scalars. A plain product of two $M\times M$ matrices needs $M^3$. In-place Gauss-Jordan inversion needs, for each pivot, one reciprocal, $M-1$ operations for the pivot row, $(M-1)^2$ for the other entries and $M-1$ for the pivot column. The sum is $M^2$, and $M$ pivots give $M^3$.

The first slice costs one inversion. Each later slice costs two products and an inversion in (4) and two products in (5). Each backward step (6) costs four products. Therefore

$$C_{1N}=(5N-4)M^3,\qquad C_{1N,\,\mathrm{diag}}=(9N-8)M^3. \tag{7}$$

The cost is linear in length and cubic in cross-section, against $(NM)^3$ for dense inversion. Linearity holds for these selected blocks. The full inverse has $N^2$ blocks, and merely writing them down takes work of order $N^2$. Apart from the input, the corner needs storage of order $M^2$, while the backward sweep needs all $g_i$, of order $NM^2$.

The cubic factor sets the practical limit. For a planar ribbon of width $w$, $M\propto w$ and the cost grows as $w^3$. For a wire of square section $w\times w$, $M\propto w^2$ and it grows as $w^6$. The range of the Hamiltonian matters as well. If $q$ slices must be merged to restore nearest-neighbour coupling, then $N\to N/q$ and $M\to qM$, and the cost of a long device rises by $q^2$.

## Why the corner block gives the current

Take an orthonormal basis and let $\eta\to0^+$. An eigenstate $\phi_k$ of the isolated right lead, with energy $E_k$, drives the device through its amplitude on the first lead layer. The response at slice 1 is $\psi_1=G_{1N}U_N\phi_k$. In the left lead there is no incident wave, so $\psi_L=\hat g_LU_0\psi_1$, where $\hat g_L$ is the Green's function of that lead and $U_0$ acts into its surface layer. From $i\dot\psi_L=H_L\psi_L+U_0\psi_1$, the probability entering the left lead per unit time is

$$J_k=i\psi_1^\dagger U_0^\dagger\psi_L-i\psi_L^\dagger U_0\psi_1
=i\psi_1^\dagger(\Sigma_L-\Sigma_L^\dagger)\psi_1=\psi_1^\dagger\Gamma_L\psi_1. \tag{8}$$

Sum over the occupied states. Since $g_R=\sum_k\phi_k\phi_k^\dagger/(E-E_k+i0^+)$, we have $2\pi\sum_k\phi_k\phi_k^\dagger\,\delta(E-E_k)=i(g_R-g_R^\dagger)$, and the couplings on either side turn this into $\Gamma_R$. With occupation $f_R$, the flow is $\int\frac{dE}{2\pi}f_R\,T$, where

$$T=\mathrm{Tr}\,[\Gamma_LG_{1N}\Gamma_RG_{1N}^\dagger]. \tag{9}$$

The opposite flow has the same $T$. From $(G^\dagger)^{-1}-G^{-1}=\Sigma-\Sigma^\dagger=-i\Gamma$, with $\Gamma$ the sum of both contacts, follows $i(G-G^\dagger)=G\Gamma G^\dagger=G^\dagger\Gamma G$. Multiply the $11$ block of the last equality by $\Gamma_L$ and take the trace. The terms with $G_{11}$ cancel by cyclic permutation, and what remains is $T=\mathrm{Tr}[\Gamma_RG_{N1}\Gamma_LG_{N1}^\dagger]$. The net flow is thus $\int\frac{dE}{2\pi}T(f_R-f_L)$. At zero temperature and small bias, with two spins and the units restored, the conductance is $(2e^2/h)T$.

## Decimation of a lead

Number the layers of a periodic lead $0,1,2,\dots$ from its surface. Let $D$ be the diagonal block of $zS-H$, and let $\alpha$ and $\beta$ be the blocks $U$ and $L$ of (1). Write $X_k=G_{k0}$. Then

$$D^sX_0=1+\alpha X_1,\qquad DX_k=\beta X_{k-1}+\alpha X_{k+1}\quad(k\ge1), \tag{10}$$

with $D^s=D$ at the start. Set $g=D^{-1}$. Every odd layer obeys $X_k=g(\beta X_{k-1}+\alpha X_{k+1})$. Insert this into the even rows:

$$D^sX_0=1+\alpha g\beta X_0+\alpha g\alpha X_2,$$
$$DX_k=\beta g\beta X_{k-2}+(\beta g\alpha+\alpha g\beta)X_k+\alpha g\alpha X_{k+2}. \tag{11}$$

These equations have the form (10) on a lead with doubled spacing, with

$$D^{s\prime}=D^s-\alpha g\beta,\quad D'=D-\alpha g\beta-\beta g\alpha,\quad \alpha'=\alpha g\alpha,\quad \beta'=\beta g\beta. \tag{12}$$

The step can be repeated. After $n$ steps the surface row reads

$$D^s_nX_0=1+\alpha_nX_{2^n}. \tag{13}$$

**Which layers are included.** After $m$ steps the surface row combines the original rows $0$ to $2^m-1$, and a surviving bulk row $k$ combines original rows within $2^m-1$ of $k$. This is true for $m=0$. The next step joins to each surviving row its neighbours at distance $2^m$, so the reach becomes $2^m+2^m-1=2^{m+1}-1$, and the statement holds for every $m$. A finite lead of $2^n$ layers, $0$ to $2^n-1$, obeys these same rows with $X_{2^n}=0$. Equation (13) then gives $X_0=(D^s_n)^{-1}$. Dropping $\alpha_n$ after $n$ steps therefore yields exactly the surface Green's function of a lead with $2^n$ layers. It is not yet that of the infinite lead.

A step takes one inversion and six products: $g\alpha$, $g\beta$, and these two multiplied from the left by $\alpha$ and by $\beta$. With the final inversion the cost is $(7n+1)M^3$. Adding single layers by (4) costs $M^3$ for the first and $3M^3$ for each other, $(3\cdot2^n-2)M^3$ in all. The two are equal at $n=3$, both $22M^3$, and decimation wins from $n=4$ on, with 29 against 46. For the left lead, $\alpha$ and $\beta$ are exchanged.

## How many steps are enough

Consider a uniform strip in an orthonormal basis, with hopping $t$ between corresponding sites of adjacent layers. Its transverse modes, with energies $e_m$, decouple, and each is a chain of scalars. Define $\lambda$ by

$$\lambda+\lambda^{-1}=(z-e_m)/t,\qquad|\lambda|<1. \tag{14}$$

For a lead of $\ell=2^n$ layers, $X_k=c(\lambda^{\ell-k}-\lambda^{k-\ell})$ solves the bulk equation and vanishes at $k=\ell$. Continued to $k=-1$, it satisfies $(z-e_m)X_0-tX_1=tX_{-1}$, so the surface row requires $tX_{-1}=1$. This fixes $c$, and

$$g_\ell=X_0=\frac{\lambda}{t}\,\frac{1-\lambda^{2\ell}}{1-\lambda^{2\ell+2}},\qquad g_\infty=\frac{\lambda}{t}. \tag{15}$$

Subtraction gives the error of the truncated lead:

$$|g_\ell-g_\infty|=\left|\frac{\lambda^{2\ell+1}(1-\lambda^2)}{t\,(1-\lambda^{2\ell+2})}\right|. \tag{16}$$

The remaining coupling also has a closed form. Bulk solutions $\lambda^{\pm k}$ obey $X_{k-\ell}+X_{k+\ell}=(\lambda^\ell+\lambda^{-\ell})X_k$, hence $D_n=\alpha_n(\lambda^\ell+\lambda^{-\ell})$ and $\alpha_{n+1}=\alpha_n^2/D_n=\alpha_n/(\lambda^\ell+\lambda^{-\ell})$. The product $\alpha_n(\lambda^{-\ell}-\lambda^\ell)$ is then the same at every step, so

$$\alpha_n=t\,\frac{\lambda^{-1}-\lambda}{\lambda^{-\ell}-\lambda^{\ell}}. \tag{17}$$

At large $\ell$ the coupling falls as $|\lambda|^\ell$ and the error as $|\lambda|^{2\ell}$, because the error belongs to a round trip to the cut end and back.

Inside a band, $\lambda=e^{ik}$ at $\eta=0$, with velocity $v=dE/dk>0$. To first order in $\eta$, $k$ gains $i\eta/v$, so $|\lambda|=e^{-\eta/v}$. The round-trip factor $e^{-2\ell\eta/v}$ falls to $\delta$ at

$$n\approx\log_2\frac{v\ln(1/\delta)}{2\eta}, \tag{18}$$

where the fastest mode decides. A tenfold smaller $\eta$ costs $\log_2 10\approx3.3$ more steps. At $\eta=0$ inside a band $|\lambda|=1$ and there is no convergence. In a gap $|\lambda|<1$ even at $\eta=0$, and away from the band edges convergence is fast.

At a band edge $v\to0$ and (18) fails. For $z-e_m=2t+i\eta$, (14) becomes $(1-\lambda)^2/\lambda=i\eta/t$, so $|1-\lambda|\approx\sqrt{\eta/|t|}$. That mode then converges sooner, but to a $g_\infty$ that differs from its $\eta=0$ value by a relative amount of order $\sqrt{\eta/|t|}$ instead of order $\eta/v$. The lead as a whole gains only if no other mode is open; otherwise the fastest open mode still sets the number of steps.

## A strip with a rough potential

Take a square-lattice strip with $M=8$, $N=40$ and $t=-0.1$ hartree. In the device, site $m$ of slice $j$ has the on-site energy $0.05\sin(j^2m)$ hartree. The leads are clean, with $\eta=10^{-6}$ hartree, and $E=-0.13$ hartree. The transverse energies are $e_m=2t\cos(m\pi/9)$, and a mode is open if $|E-e_m|<2|t|=0.2$ hartree. Mode 5, with $e_5=0.035$ hartree, is open. Mode 6, with $e_6=0.1$ hartree, is closed since $0.23>0.2$. Five modes are open.

The fastest has $v=0.1986$ hartree × layer. For $\delta=10^{-6}$, (18) gives $\ell=0.1986\times13.82/(2\times10^{-6})=1.37\times10^6$ and $\log_2\ell=20.4$, hence 21 steps. Decimation carried out numerically, and compared with the infinite lead built from (15), gives these largest errors over the modes:

| $n$ | layers | error of $g$ (1/hartree) | $\lvert\alpha_n\rvert$ (hartree) |
|---|---|---|---|
| 0 | 1 | 43 | 0.10 |
| 8 | 256 | 217 | 0.61 |
| 12 | 4096 | 296 | 0.17 |
| 18 | 262144 | 1.3 | 0.057 |
| 20 | 1048576 | $5.2\times10^{-4}$ | $1.0\times10^{-3}$ |
| 21 | 2097152 | $1.3\times10^{-8}$ | $5.2\times10^{-6}$ |

For an open mode $|g_\infty|\approx1/|t|=10$ per hartree, so the last error is about $10^{-9}$ of it. At first the error does not fall but fluctuates, reaching 296 at $n=12$. In (16) the numerator over $|t|$ is at most about 20 per hartree, so an error of 296 means a denominator below 0.07: the energy lies close to a discrete level of the finite lead. Little is gained until $2\ell\eta/v$ exceeds one, and then a single doubling squares the round-trip factor. The 21 steps cost $148M^3$; adding the same layers singly would cost $6.3\times10^6M^3$.

With 26 decimation steps, and $\eta=0$ in the device, (5) and (9) give $T=2.908$, or a conductance of $225.3$ microsiemens. With equal flux incident in each of the five open modes, the potential thus reflects about 42% of the total. The same scattering problem can be solved without Green's functions, at $\eta=0$: outgoing waves are imposed in both leads and the linear equations for the amplitudes are solved. This gives $T=2.9084020$ and a reflection of $2.0915980$, which add up to 5. The recursive result is $2.9084002$ at $\eta=10^{-6}$ hartree and $2.9083847$ at $10^{-5}$ hartree. The deviation grows tenfold with $\eta$, so it is a bias linear in $\eta$.

The backward sweep gives the device density of states, $-\frac1\pi\mathrm{Im}\sum_i\mathrm{Tr}\,G_{ii}=433$ per hartree per spin. Over 320 sites this is 1.35 per hartree and site, of the same order as the band average $1/(8|t|)=1.25$ of a clean square lattice whose band is $8|t|$ wide. This checks only the scale, since the band average does not fix the density of states at one energy.

By (7), all these blocks take $(9\times40-8)\times8^3=180\,224$ multiplications, and the corner alone takes $(5\times40-4)\times8^3=100\,352$. Dense inversion takes $320^3=32\,768\,000$, which is 182 and 327 times as many. The leads come on top in either case. Here one decimation serves both, and its 26 steps take $183\times8^3=93\,696$ multiplications, which lowers the ratios to about 120 and 170. For the corner alone a full inversion is more than a dense method needs: an LU factorization and $M$ solves take about $(NM)^3/3+M(NM)^2\approx1.2\times10^7$ multiplications, 117 times the recursive count without the leads. Doubling the length multiplies the cost of all blocks by $712/352=2.02$; doubling the width multiplies it by 8.

Numbers in the example were calculated in double precision.
